Dear Lena,

In a circularly pumped InP/GaInP dot the nuclear field can have two stable values at one applied field. The range of applied field in which this happens depends on f, the fraction of time for which the dot holds an unpaired electron. The first calculation below is wrong, because it forgets f. The second one puts f back, and the two are then compared for a model of your dot.

THE MODEL

The z axis is the growth axis, and both the light and the applied field B lie along it. The spins S and I are dimensionless. While an unpaired electron is present, the Hamiltonian is

H = g μ_B B S_z + (A/N) Σ_j I_j·S,

with N nuclei of one species, all equally coupled, and with g and A positive. The mean nuclear polarisation acts on the electron as a field B_N = A⟨I_z⟩/(g μ_B). The electron splitting is therefore

Δ = g μ_B (B + B_N).

Fluctuations of the nuclear field about its mean are left out, and so is the nuclear Zeeman energy.

For the rest of the time the dot is empty or holds two electrons in a spin singlet. The electron spin is then zero, and the hyperfine term does nothing.

The pump holds ⟨S_z⟩ at the value s while the unpaired electron is there, and the helicity is chosen so that s > 0. The phase of an electron–nucleus flip-flop is lost as exp(−|t|/τ_c), where τ_c includes the departure of the electron. Nuclear polarisation leaks away with a time T_d, whether or not the dot is occupied. The quantities s, τ_c and T_d are taken as independent of B and f.

All parameters of the model dot are assumed:

g = 1.5
A = 0.05 meV
N = 10⁵
I = 4.5
s = 0.02
τ_c = 0.2 ns
T_d = 0.3 s
f = 0.05

THE RATE EQUATION FOR A GIVEN FLIP-FLOP RATE

Let P_m be the population of the nuclear level m. A flip-flop that takes the electron from up to down takes the nucleus from m to m+1. Its rate is w M_m (1/2 + s), and the reverse rate is w M_m (1/2 − s), where

M_m = I(I+1) − m(m+1)

is the squared matrix element of I₊. The common factor w is still to be found. Summing over the levels gives

d⟨I_z⟩/dt = w Σ_m M_m [(1/2 + s) P_m − (1/2 − s) P_(m+1)]
          = −w⟨I_z⟩ + 2ws [I(I+1) − ⟨I_z²⟩].

For weak nuclear polarisation I set ⟨I_z²⟩ = I(I+1)/3, its unpolarised value. With the leak added, and with w written as 1/T_e,

d⟨I_z⟩/dt = −[⟨I_z⟩ − Q s]/T_e − ⟨I_z⟩/T_d,   Q = (4/3) I(I+1).

Without a leak this equation settles at ⟨I_z⟩ = Qs = 0.660. The full level populations, with P_(m+1)/P_m = (1/2 + s)/(1/2 − s), give 0.653, so the weak-polarisation step is sound for this s.

WRONG ATTEMPT: f IS MISSING

This section contains the error, and its field range is wrong.

The flip-flop part of H is (A/2N)(I₊S₋ + I₋S₊) for each nucleus. To second order in this coupling, w is

w = (A/2Nħ)² ∫ C(t) cos(Δt/ħ) dt,

with t running from −∞ to ∞. Here C(t) describes how long the coupling keeps its phase. The attempt writes

C(t) = exp(−|t|/τ_c).   (wrong)

The integral is then 2τ_c/[1 + (Δτ_c/ħ)²], and

1/T_e = w₁/[1 + (Δτ_c/ħ)²],   w₁ = A²τ_c/(2N²ħ²).   (wrong)

At Δ = 0 this gives T_e = 17.3 ms.

Now measure fields in units of ħ/(g μ_B τ_c), which is 0.0379 T here. Let x stand for B, y for B_N and u = x + y for their sum. Let y₀ = AQsτ_c/ħ be the value of y without a leak, and let κ be the ratio of T_e at Δ = 0 to T_d. Setting d⟨I_z⟩/dt = 0 gives

y = y₀/[1 + κ(1 + u²)],

or, solved for the applied field,

x = X(u) = u − y₀/(1 + κ + κu²).

Several values of u belong to one x where X(u) turns back, so the edges of the range lie at dX/du = 0. With κ = 1/(w₁T_d) = 0.0578 and y₀ = 10.0, the attempt finds two stable nuclear fields between B = −0.341 T and B = −0.379 T. This is the wrong answer.

THE SYMPTOM

Let f go to zero while s, τ_c and T_d stay as they are. The hyperfine coupling is then never switched on, the leak alone acts, and ⟨I_z⟩ must vanish. The attempt contains no f. At B + B_N = 0 it still gives ⟨I_z⟩ = 0.624, even for a dot that never holds an unpaired electron.

THE FAULTY LINE

The fault is C(t) = exp(−|t|/τ_c). At t = 0 this equals 1, which says that an unpaired electron is present with certainty. The true probability is f. The average s does not repair this, because s is defined as the mean spin while the electron is there. Nor does τ_c, which describes how fast the phase is lost once a flip-flop has begun.

THE MENDED DERIVATION

An electron must be present at the start of the interval t, which has probability f, and the phase must survive, which brings in the exponential. A later electron carries no phase from an earlier one. Hence

C(t) = f exp(−|t|/τ_c),

and the same integral gives

1/T_e = f w₁/[1 + (g μ_B (B + B_N) τ_c/ħ)²].

The factor can be checked by following the nuclei through a cycle of length θ at fixed Δ. For a time fθ the nuclei are pumped at the rate w of an occupied dot and also leak. For a time (1−f)θ they only leak. The repeating solution, for θ short compared with 1/w and T_d, tends to

⟨I_z⟩ = f w Q s/(f w + 1/T_d).

The pumping rate carries f, and the leak does not.

The steady state keeps its form, but with

κ = 1/(f w₁ T_d),

which is larger than before by the factor 1/f. As f goes to zero, κ grows without bound and B_N vanishes, as it must. Multiplied out, the steady state is a cubic in the total field:

κu³ − κxu² + (1+κ)u − (1+κ)x − y₀ = 0.

Since y = u − x, it is a cubic in B_N as well.

Stability follows from the rate equation at fixed B, which can be written as

du/dt = (1/T_e)(1 + κ + κu²)[x − X(u)].

The factors before the bracket are positive. A steady state is therefore stable where X rises with u and unstable where X falls. The slope is

dX/du = 1 + 2κu y₀/(1 + κ + κu²)².

With y₀ > 0 it can be negative for u < 0 alone. Since y is positive, x = u − y is then negative too. The two stable states thus occur with B_N opposed to B. Reversing the helicity changes the sign of y₀ and moves the range to positive B.

Put v = −u. The edges obey

(1 + κ + κv²)² = 2κy₀v.

The left side is convex in v and the right side is a straight line, so there are at most two edges. The steepest fall of X, found by maximising v/(1 + κ + κv²)², lies at v² = (1+κ)/(3κ). A range with two stable states exists if

y₀ > [8/(3√3)] (1+κ)^(3/2)/κ^(1/2).

For your model dot κ = 1.16, the right side is 4.53, and y₀ = 10.0 exceeds it.

There is also a condition on the applied field. A cubic with three different real roots has a derivative with two real roots, which requires

g μ_B |B| > √3 √(1 + 1/κ) ħ/τ_c.

This is necessary but does not suffice by itself, because B must also lie between the two edges. In the model dot it demands |B| > 0.0897 T.

The edges themselves are at B = −0.132 T and B = −0.180 T. If you start in the steady state at B = 0 and sweep towards negative fields slowly enough for the nuclei to follow, the large nuclear field survives up to the second value and then collapses. On the way back the small nuclear field survives down to the first value and then jumps up. That difference is the hysteresis.

At B = −0.16 T, inside this range, the three steady states have

B_N = 0.170 T (stable),
B_N = 0.128 T (unstable),
B_N = 0.0217 T (stable).

THE SIZE OF THE ERROR

For the assumed parameters the two calculations compare as follows.

T_e at B + B_N = 0:
wrong 17.3 ms, right 347 ms.

Collapse of the large nuclear field, |B|:
wrong 0.379 T, right 0.180 T.

Return of the large nuclear field, |B|:
wrong 0.341 T, right 0.132 T.

B_N at B = −0.25 T:
wrong 0.313 T, right 0.00770 T.

The pumping time is wrong by the factor 1/f = 20.0. The collapse field is too large by a factor of 2.10. The two field ranges do not overlap, so an equally slow sweep confined to the wrong range would show no hysteresis in the model dot.

The last comparison is taken between the two ranges, where each calculation has a single steady state. There the wrong one still predicts the large nuclear field, while in the right one it has already collapsed. The predicted B_N is too large by a factor of 40.6.

To place the range for your own dot, you therefore need f alongside s, τ_c and T_d. In the steady state f and T_d enter through their product f T_d, so a fit of B_N against B at one pump setting cannot separate them. If f is set to 1 in such a fit, the T_d it returns is really f T_d, and the leak appears faster than it is by the factor 1/f.

Yours,
Henrik